# Faraday Rotation of Molecules: Where Becquerel's Formula Fails: verification in Python

```python
# Result under test: for a dilute gas of randomly oriented anisotropic
# oscillators the Verdet constant is V = gamma * V_B, where
#   V_B   = -(e/2mc) * wavelength * dn/dwavelength      (Becquerel)
#   gamma = (ux*uy + uy*uz + uz*ux) / (ux^2 + uy^2 + uz^2)
#   ua    = 1/(wa^2 - w^2), wa = binding frequencies, w = light frequency.
# Frequencies are stored as photon energies in eV. wc = e*B/m is the cyclotron
# frequency and wL = wc/2 the Larmor frequency. The electron has charge -e and
# fields vary as exp(-i w t). "plus" light turns counterclockwise about B.
import numpy as np
from scipy import constants as const

E, M, C, HBAR, EPS0 = (const.e, const.m_e, const.c, const.hbar,
                       const.epsilon_0)
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
FIELD = 1.0            # tesla
LENGTH = 1.0           # metre
DENSITY = 2.5e25       # molecules per cubic metre
W_PAR, W_PERP = 10.0, 14.0
WC = HBAR * FIELD / M              # hbar*e*B/m divided by e: energy in eV
WL = WC / 2
PLASMA2 = DENSITY * HBAR**2 / (EPS0 * M)   # (hbar*plasma frequency)^2 in eV^2
Z_AXIS = np.array([0.0, 0.0, 1.0])
AXIAL = np.array([W_PAR, W_PERP, W_PERP])


def photon_energy(wavelength):
    return 2 * np.pi * HBAR * C / (wavelength * E)


def cross_with(b):
    """Matrix X with X r = r x b."""
    return np.array([[0, b[2], -b[1]], [-b[2], 0, b[0]], [b[1], -b[0], 0]])


def response(stiffness, w, wc, b=Z_AXIS):
    """Full response at finite field; polarizability = (e^2/m) * response."""
    return np.linalg.inv(stiffness - w**2 * np.eye(3)
                         - 1j * w * wc * cross_with(b))


def rotation(a, b, c):
    def about_z(t):
        return np.array([[np.cos(t), -np.sin(t), 0],
                         [np.sin(t), np.cos(t), 0], [0, 0, 1]])
    about_y = np.array([[np.cos(b), 0, np.sin(b)], [0, 1, 0],
                        [-np.sin(b), 0, np.cos(b)]])
    return about_z(a) @ about_y @ about_z(c)


# Quadrature over all orientations of a molecule
nodes, node_weights = np.polynomial.legendre.leggauss(4)
angles = 2 * np.pi * np.arange(5) / 5
ROTATIONS = np.array([rotation(a, np.arccos(t), c)
                      for t in nodes for a in angles for c in angles])
WEIGHTS = np.repeat(node_weights / 2, 25) / 25


def gas_response(energies, w, wc):
    stiffness = ROTATIONS @ np.diag(np.asarray(energies)**2) \
        @ ROTATIONS.transpose(0, 2, 1)
    return np.einsum("k,kij->ij", WEIGHTS, response(stiffness, w, wc))


def circular(matrix):
    """Response to plus and minus circular light travelling along z."""
    plus = np.array([1, 1j, 0]) / np.sqrt(2)
    minus = plus.conj()
    return ((plus.conj() @ matrix @ plus).real,
            (minus.conj() @ matrix @ minus).real)


def refractivity(resp):
    chi = PLASMA2 * resp
    return chi / (1 + np.sqrt(1 + chi))       # n - 1 without cancellation


def verdet_direct(energies, w):
    n_plus, n_minus = [refractivity(a)
                       for a in circular(gas_response(energies, w, WC))]
    return (w * E / HBAR) / (2 * C) * (n_minus - n_plus) / FIELD


def becquerel_direct(energies, w):
    wavelength = 2 * np.pi * HBAR * C / (w * E)
    h = 1e-4 * wavelength
    index = [refractivity(circular(gas_response(
        energies, photon_energy(x), 0.0))[0])
        for x in (wavelength + h, wavelength - h)]
    return -E / (2 * M * C) * wavelength * (index[0] - index[1]) / (2 * h)


def gamma_direct(energies, w):
    return verdet_direct(energies, w) / becquerel_direct(energies, w)


def pair_sum(u):
    return u[0] * u[1] + u[1] * u[2] + u[2] * u[0]


def gamma_formula(energies, w):
    u = 1 / (np.asarray(energies)**2 - w**2)
    return pair_sum(u) / np.sum(u**2)


print("Binding energy along axis: %.1f eV" % W_PAR)
print("Binding energy across axis: %.1f eV" % W_PERP)
print("Number density: %.2e m^-3" % DENSITY)
print("Field: %.1f T, path: %.1f m" % (FIELD, LENGTH))
print("e/(2mc): %.3f rad/(T m)" % (E / (2 * M * C)))
print("Larmor energy hbar*wL: %.4e eV" % WL)

# Verdet constant from orientation-averaged finite-field response
for nanometres in (300, 500, 800):
    w = photon_energy(nanometres * 1e-9)
    v, vb = verdet_direct(AXIAL, w), becquerel_direct(AXIAL, w)
    u = 1 / (AXIAL**2 - w**2)
    u_si = u * (HBAR / E)**2
    v_formula = DENSITY * E**3 * (w * E / HBAR)**2 * pair_sum(u_si) \
        / (6 * EPS0 * M**2 * C)
    # the dilute-gas formula drops a relative correction of order n - 1
    assert abs(v / v_formula - 1) < 5e-4
    assert abs(v / vb - gamma_formula(AXIAL, w)) < 1e-6
    n1 = refractivity(circular(gas_response(AXIAL, w, 0.0))[0])
    print("%d nm: photon energy %.4f eV, n-1 = %.5e" % (nanometres, w, n1))
    print("  Becquerel V_B = %.5e rad/(T m)" % vb)
    print("  actual V = %.5e rad/(T m), gamma = %.5f" % (v, v / vb))
print("Static limit of gamma: %.5f" % gamma_formula(AXIAL, 0.0))

# A field initially along x is propagated and its final direction is read off
w = photon_energy(500e-9)
indices = [refractivity(a) for a in circular(gas_response(AXIAL, w, WC))]
phases = [np.exp(1j * n * w * E / HBAR * LENGTH / C) for n in indices]
final = (phases[0] * np.array([1, 1j]) + phases[1] * np.array([1, -1j])) / 2
final = final * np.exp(-1j * np.angle(final[0]))
angle = np.arctan2(final[1].real, final[0].real)
assert abs(angle / (verdet_direct(AXIAL, w) * FIELD * LENGTH) - 1) < 1e-6
print("Rotation at 500 nm: %.5e rad = %.5f degrees"
      % (angle, np.degrees(angle)))

# Isotropic control and Larmor's theorem for an axial molecule along B
gamma_iso = gamma_direct([12.0] * 3, w)
assert abs(gamma_iso - 1) < 1e-6
along = np.diag([W_PERP**2, W_PERP**2, W_PAR**2])
plus, minus = circular(response(along, w, WC))
shifted = [circular(response(along, w - s * WL, 0.0))[0] for s in (1, -1)]
ratio_along = (minus - plus) / (shifted[1] - shifted[0])
assert abs(ratio_along - 1) < 1e-6
mean_shifted = [circular(gas_response(AXIAL, w - s * WL, 0.0))[0]
                for s in (1, -1)]
plus, minus = circular(gas_response(AXIAL, w, WC))
ratio_gas = (minus - plus) / (mean_shifted[1] - mean_shifted[0])
assert abs(ratio_gas - gamma_formula(AXIAL, w)) < 1e-6
print("500 nm, isotropic oscillator at 12 eV: gamma = %.6f" % gamma_iso)
print("Axis held along B, actual/Larmor: %.6f" % ratio_along)
print("Random axes, actual/Larmor: %.6f" % ratio_gas)


# Free oscillations in the field, B along z
def mode_energies(energies):
    omega = np.diag(energies)
    generator = np.block([[np.zeros((3, 3)), omega],
                          [-omega, -WC * cross_with(Z_AXIS)]])
    values = np.linalg.eigvalsh(1j * generator)
    return values[values > 0]


iso_modes = mode_energies([12.0] * 3)
assert abs((iso_modes[2] - 12) / WL - 1) < 1e-4
assert abs((12 - iso_modes[0]) / WL - 1) < 1e-4
shift = mode_energies(AXIAL)[0] - W_PAR
shift_formula = W_PAR * WC**2 / (2 * (W_PAR**2 - W_PERP**2))
assert abs(shift / shift_formula - 1) < 1e-3
print("Isotropic 12 eV mode shift: %.4e eV" % (iso_modes[2] - 12))
print("Anisotropic 10 eV mode shift, axis across B: %.3e eV" % shift)

# Line and plane oscillators: the other directions are made very stiff
line = gamma_direct([10.0, 1e4, 1e4], w)
plane = gamma_direct([10.0, 10.0, 1e4], w)
assert abs(line) < 1e-5 and abs(plane - 0.5) < 1e-5
print("Line oscillator: gamma = %.4f" % abs(line))
print("Plane oscillator: gamma = %.4f" % plane)

# Polarizability anisotropy of one axial oscillator and its deficit
fixed = response(np.diag(AXIAL**2), w, 0.0).real * HARTREE_EV**2
a_par, a_perp = fixed[0, 0], fixed[1, 1]
delta, mean = a_par - a_perp, (a_par + 2 * a_perp) / 3
deficit = 1 - gamma_direct(AXIAL, w)
assert abs(deficit - delta**2 / (3 * mean**2 + 2 * delta**2 / 3)) < 1e-6
print("500 nm polarizability along axis: %.4f a.u." % a_par)
print("500 nm polarizability across axis: %.4f a.u." % a_perp)
print("500 nm deficit 1-gamma: %.5f" % deficit)

# Between the resonances the rotation can reverse relative to Becquerel
w_between = np.sqrt((2 * W_PAR**2 + W_PERP**2) / 3)
gamma_between = gamma_direct(AXIAL, w_between)
assert abs(gamma_between + 0.5) < 1e-5
scan = [gamma_formula(AXIAL, x) for x in np.linspace(0.013, 30, 3001)]
assert min(scan) >= -0.5 - 1e-12 and max(scan) <= 1 + 1e-12
print("Between resonances, %.4f eV: gamma = %.5f"
      % (w_between, gamma_between))

# Four axial bonds in tetrahedral directions, held in an arbitrary orientation
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
bonds = bonds / np.sqrt(3) @ rotation(0.3, 0.8, 1.7).T


def tetrahedral(w, wc):
    return sum(response(W_PERP**2 * np.eye(3)
                        + (W_PAR**2 - W_PERP**2) * np.outer(d, d), w, wc)
               for d in bonds)


total = tetrahedral(w, 0.0).real
average = np.trace(total) / 3
anisotropy = np.max(np.abs(total / average - np.eye(3)))
assert anisotropy < 1e-12
plus, minus = circular(tetrahedral(w, WC))
larmor = [circular(tetrahedral(w - s * WL, 0.0))[0] for s in (1, -1)]
gamma_tetra = (minus - plus) / (larmor[1] - larmor[0])
assert abs(gamma_tetra - gamma_formula(AXIAL, w)) < 1e-6
print("Tetrahedral bonds: relative anisotropy below 1e-12: %s"
      % (anisotropy < 1e-12))
print("Tetrahedral bonds, 500 nm: gamma = %.5f" % gamma_tetra)

# Several harmonically coupled electrons with random stable force constants
rng = np.random.default_rng(7)
uniform = np.vstack([np.eye(3)] * 3)
coupled = []
while len(coupled) < 200:
    seed = rng.normal(size=(9, 9))
    force = seed @ seed.T / 9 + 0.5 * np.eye(9)
    freq = rng.uniform(0.3, 2.5)
    if np.min(np.abs(np.linalg.eigvalsh(force) - freq**2)) < 0.05:
        continue

    def many(x, wc=0.0, b=Z_AXIS):
        magnetic = 1j * x * wc * np.kron(np.eye(3), cross_with(b))
        matrix = force - x**2 * np.eye(9) - magnetic
        return uniform.T @ np.linalg.solve(matrix, uniform)

    small, h = 1e-5, 1e-5
    antisymmetric = 0.0
    for k in range(3):
        i, j = (k + 1) % 3, (k + 2) % 3
        a = many(freq, small, np.eye(3)[k])
        antisymmetric += (a[i, j] - a[j, i]).imag / 2
    slope = np.trace(many(freq + h) - many(freq - h)).real / (2 * h)
    ratio = 2 * antisymmetric / (small * slope)
    moves = np.linalg.solve(force - freq**2 * np.eye(9), uniform)
    blocks = moves.reshape(3, 3, 3)
    top = sum((np.trace(q)**2 - np.trace(q @ q)) / 2 for q in blocks)
    assert abs(ratio - top / np.sum(moves**2)) < 1e-4
    assert -0.5 - 1e-4 < ratio < 1 + 1e-4
    coupled.append(ratio)
print("Random coupled three-electron systems: %d" % len(coupled))
print("  gamma from %.3f to %.3f" % (min(coupled), max(coupled)))

# Quantum sum over states in atomic units, one field direction at a time
levels = 5
q_freq = np.array([0.4, 0.5, 0.6])
q_light, q_field = 0.1, 1e-4
lower = np.diag(np.sqrt(np.arange(1, levels)), 1)


def on_axis(op, axis):
    factors = [np.eye(levels)] * 3
    factors[axis] = op
    return np.kron(np.kron(factors[0], factors[1]), factors[2])


position = [on_axis((lower + lower.T) / np.sqrt(2 * f), k)
            for k, f in enumerate(q_freq)]
momentum = [on_axis(1j * np.sqrt(f / 2) * (lower.T - lower), k)
            for k, f in enumerate(q_freq)]
h_zero = sum(on_axis(np.diag(f * (np.arange(levels) + 0.5)), k)
             for k, f in enumerate(q_freq))
quantum = 0.0
for k in range(3):
    i, j = (k + 1) % 3, (k + 2) % 3
    angular = position[i] @ momentum[j] - position[j] @ momentum[i]
    energy, states = np.linalg.eigh(h_zero + q_field / 2 * angular)
    gap = energy[1:] - energy[0]
    di, dj = [(states[:, 0].conj() @ position[s] @ states)[1:]
              for s in (i, j)]
    a_ij = np.sum(di * dj.conj() / (gap - q_light)
                  + dj * di.conj() / (gap + q_light))
    a_ji = np.sum(dj * di.conj() / (gap - q_light)
                  + di * dj.conj() / (gap + q_light))
    quantum += (a_ij - a_ji).imag / 2
quantum /= q_light * q_field
classical = pair_sum(1 / (q_freq**2 - q_light**2))
assert abs(quantum / classical - 1) < 1e-4
print("Quantum pair sum: %.4f a.u." % quantum)
print("Classical pair sum: %.4f a.u." % classical)

print("finished without a failed check")
```

Output:

```
Binding energy along axis: 10.0 eV
Binding energy across axis: 14.0 eV
Number density: 2.50e+25 m^-3
Field: 1.0 T, path: 1.0 m
e/(2mc): 293.340 rad/(T m)
Larmor energy hbar*wL: 5.7884e-05 eV
300 nm: photon energy 4.1328 eV, n-1 = 1.33498e-04
  Becquerel V_B = 1.19680e-02 rad/(T m)
  actual V = 9.55789e-03 rad/(T m), gamma = 0.79862
500 nm: photon energy 2.4797 eV, n-1 = 1.21731e-04
  Becquerel V_B = 3.50256e-03 rad/(T m)
  actual V = 2.90099e-03 rad/(T m), gamma = 0.82825
800 nm: photon energy 1.5498 eV, n-1 = 1.18210e-04
  Becquerel V_B = 1.28176e-03 rad/(T m)
  actual V = 1.07280e-03 rad/(T m), gamma = 0.83697
Static limit of gamma: 0.84224
Rotation at 500 nm: 2.90099e-03 rad = 0.16621 degrees
500 nm, isotropic oscillator at 12 eV: gamma = 1.000000
Axis held along B, actual/Larmor: 1.000000
Random axes, actual/Larmor: 0.828251
Isotropic 12 eV mode shift: 5.7884e-05 eV
Anisotropic 10 eV mode shift, axis across B: -6.980e-10 eV
Line oscillator: gamma = 0.0000
Plane oscillator: gamma = 0.5000
500 nm polarizability along axis: 7.8897 a.u.
500 nm polarizability across axis: 3.9002 a.u.
500 nm deficit 1-gamma: 0.17175
Between resonances, 11.4891 eV: gamma = -0.50000
Tetrahedral bonds: relative anisotropy below 1e-12: True
Tetrahedral bonds, 500 nm: gamma = 0.82825
Random coupled three-electron systems: 200
  gamma from -0.314 to 0.985
Quantum pair sum: 58.7302 a.u.
Classical pair sum: 58.7302 a.u.
finished without a failed check
```
